# Edge Pressure and the Bending Length of a Stacked Polishing Pad: a program that tests the result

```python
"""Edge pressure in chemical-mechanical planarization: result under test.

A top pad (plate, bending rigidity D) lies on a subpad (stiffness ks) and is
pressed by a flat wafer through a rough contact layer (tangent stiffness kc).
The pressure disturbance at distance s inside the wafer edge is
  p/p0 - 1 = (1/r^2 - 1) exp(-s/L) [cos(s/L) - (1-r)/(1+r) sin(s/L)],
  L = (4D/(ks+kc))^(1/4),  Lo = (4D/ks)^(1/4),  r = L/Lo.
p0 is the pressure far inside; Lo is the length outside the wafer.
The independent side is a discretized energy model of a shear-deformable plate
(deflection w and rotation f are separate unknowns), solved as a sparse system.
All internal quantities are in SI units.
"""
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import spsolve
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy import constants

# Rough typical inputs: hard polyurethane pad on felt, 300 mm silicon wafer
p0 = 20e3
E_pad, nu_pad, h_pad = 300e6, 0.30, 1.3e-3
E_sub, h_sub = 3e6, 1.3e-3             # felt with Poisson ratio near zero
kc = 4e9
R_wafer = 0.150
E_si, nu_si, h_si = 160e9, 0.22, 0.775e-3
friction = 0.4
ring_pressure, ring_gap, ring_width = 30e3, 1e-3, 25e-3
pad_density, pad_speed = 800.0, 1.0


def rigidity(E, nu, h):
    return E * h**3 / (12 * (1 - nu**2))


def shear_stiffness(E, nu, h):
    return 5 / 6 * E / (2 * (1 + nu)) * h


D = rigidity(E_pad, nu_pad, h_pad)
S_real = shear_stiffness(E_pad, nu_pad, h_pad)
S_stiff = 1e4 * S_real                  # practically the thin-plate limit
ks = E_sub / h_sub
T_sub = (E_sub / 2) * h_sub / 3         # lateral shear coupling of the subpad
D_si = rigidity(E_si, nu_si, h_si)
S_si = shear_stiffness(E_si, nu_si, h_si)

dx = 0.025e-3
n_in = int(round(R_wafer / dx))
n_all = n_in + int(round(0.050 / dx))
x_mid = (np.arange(n_all) + 0.5) * dx - R_wafer
s_in = np.arange(n_in + 1) * dx         # distance inward from the wafer edge


def plate(weight, inv_r, D, S, nu, T=0.0):
    """Stiffness matrix of a plate from its bending and shear energy."""
    n = len(weight)
    G = sp.diags([-1.0, 1.0], [0, 1], shape=(n, n + 1)).tocsr() / dx
    A = sp.diags([0.5, 0.5], [0, 1], shape=(n, n + 1)).tocsr()
    W = sp.diags(weight)
    V = sp.diags(weight * inv_r)
    V2 = sp.diags(weight * inv_r**2)
    ww = (S + T) * (G.T @ W @ G)
    wf = -S * (G.T @ W @ A)
    ff = D * (G.T @ W @ G + A.T @ V2 @ A + nu * (G.T @ V @ A + A.T @ V @ G))
    ff = ff + S * (A.T @ W @ A)
    return sp.bmat([[ww, wf], [wf.T, ff]], format="csr")


def to_nodes(element_values):
    out = np.zeros(len(element_values) + 1)
    out[:-1] += element_values / 2
    out[1:] += element_values / 2
    return out


def simulate(D=D, S=S_stiff, ks=ks, kc=kc, T=0.0, round_edge=False,
             couple_arm=0.0, ring=False, flexible=False, exponential=False):
    """Return wafer pressure (edge first) and pad deflection at all nodes."""
    radius = x_mid + R_wafer
    weight = dx * (radius if round_edge else np.ones(n_all))
    inv_r = 1 / radius if round_edge else np.zeros(n_all)
    N, M = n_all + 1, n_in + 1
    w_far = p0 / ks
    inside = to_nodes(weight * (np.arange(n_all) < n_in))[:M]
    K = plate(weight, inv_r, D, S, nu_pad, T)
    K = K + sp.diags(np.r_[ks * to_nodes(weight), np.zeros(N)])
    load = np.zeros(2 * N)
    if ring:
        mask = (x_mid > ring_gap) & (x_mid < ring_gap + ring_width)
        load[:N] += ring_pressure * to_nodes(weight * mask)
    gap = sp.hstack([sp.eye(M, N), sp.csr_matrix((M, N))])
    press = sp.eye(N, M) @ sp.diags(inside)
    push = sp.vstack([press, couple_arm * press])
    if flexible:                        # wafer bends under uniform back pressure
        K_si = plate(weight[:n_in], inv_r[:n_in], D_si, S_si, nu_si)
        K = sp.block_diag([K, K_si])
        load = np.r_[load, p0 * inside, np.zeros(M)]
        gap = sp.hstack([gap, -sp.eye(M), sp.csr_matrix((M, M))])
        push = sp.vstack([push, -sp.diags(inside), sp.csr_matrix((M, M))])
    K, gap, push = K.tocsr(), gap.tocsr(), push.tocsr()
    u = np.zeros(K.shape[0])
    u[:N] = w_far

    def contact(u):
        g = gap @ u - w_far
        if exponential:
            p = p0 * np.exp(-g * kc / p0)
            return p, p * kc / p0
        return p0 - kc * g, np.full(M, kc)

    for _ in range(10 if exponential else 1):
        p, slope = contact(u)
        residual = K @ u - push @ p - load
        jacobian = (K + push @ sp.diags(slope) @ gap).tocsc()
        step = spsolve(jacobian, residual)
        u = u - step
    if exponential:
        assert np.max(np.abs(step[:N])) < 1e-10
    return contact(u)[0][::-1], u[:N]


def lengths(D, ks, kc):
    return (4 * D / (ks + kc))**0.25, (4 * D / ks)**0.25


def formula(s, D, ks, kc):
    L, Lo = lengths(D, ks, kc)
    r = L / Lo
    wave = np.cos(s / L) - (1 - r) / (1 + r) * np.sin(s / L)
    return p0 * (1 + (1 / r**2 - 1) * np.exp(-s / L) * wave)


def dip_depth(r):
    angle = np.pi / 2 + np.arctan(r)
    return (1 - r) * np.sqrt(1 + r**2) / r**2 * np.exp(-angle)


def crossings(s, d):
    i = np.where(d[:-1] * d[1:] < 0)[0]
    return s[i] - d[i] * (s[i + 1] - s[i]) / (d[i + 1] - d[i])


# Bending rigidity from Hooke's law with no strain along the edge
def moment_density(z):
    hooke = np.array([[1, -nu_pad], [-nu_pad, 1]]) / E_pad
    return z * np.linalg.solve(hooke, [z, 0.0])[0]


D_integral = quad(moment_density, -h_pad / 2, h_pad / 2, epsabs=0)[0]
assert abs(D_integral / D - 1) < 1e-8

# Profile, characteristic points, force and both lengths, for varied inputs
worst_profile = worst_length = 0.0
for fD, fs, fc in [(1, 1, 1), (16, 1, 1), (1, 3, 1), (1, 1, 5), (1, 1, 0.2)]:
    Di, ksi, kci = fD * D, fs * ks, fc * kc
    Li, Loi = lengths(Di, ksi, kci)
    ri = Li / Loi
    p, w = simulate(D=Di, ks=ksi, kc=kci)
    error = np.max(np.abs(p - formula(s_in, Di, ksi, kci))) / p0
    worst_profile = max(worst_profile, error)
    assert error < 2e-3
    assert abs(p[0] / p0 - np.sqrt(1 + kci / ksi)) < 2e-3
    z = crossings(s_in, p - p0)
    assert abs(z[0] / (Li * (np.pi / 4 + np.arctan(ri))) - 1) < 5e-3
    measured = (z[1] - z[0]) / np.pi
    worst_length = max(worst_length, abs(measured / Li - 1))
    assert abs(measured / Li - 1) < 5e-3
    i_min = np.argmin(p)
    assert abs(s_in[i_min] - Li * (np.pi / 2 + np.arctan(ri))) < 2.5 * dx
    assert abs((1 - p[i_min] / p0) - dip_depth(ri)) < 1e-3
    excess = np.trapezoid(p - p0, s_in) if hasattr(np, "trapezoid") \
        else np.trapz(p - p0, s_in)
    assert abs(excess / (p0 * (Loi - Li)) - 1) < 1e-2
    z_out = crossings(np.arange(n_all - n_in + 1) * dx, w[n_in:])
    assert abs((z_out[1] - z_out[0]) / (np.pi * Loi) - 1) < 1e-2
    assert abs(w[n_in] * ksi / p0 - 1 / (1 + ri**2)) < 2e-3

# Contact stiffness at which the pressure dip reaches zero
r_lift = brentq(lambda r: dip_depth(r) - 1, 0.1, 0.9)
ratio_lift = r_lift**-4 - 1
assert simulate(kc=0.9 * ratio_lift * ks)[0].min() > 0
assert simulate(kc=1.1 * ratio_lift * ks)[0].min() < 0

L, Lo = lengths(D, ks, kc)
r = L / Lo

# Single additions to the base model
cases = {
    "base model": simulate()[0],
    "plate shear": simulate(S=S_real)[0],
    "subpad coupling": simulate(T=T_sub)[0],
    "round edge": simulate(round_edge=True)[0],
    "exponential contact": simulate(exponential=True)[0],
    "friction couple +": simulate(couple_arm=friction * h_pad / 2)[0],
    "friction couple -": simulate(couple_arm=-friction * h_pad / 2)[0],
    "retaining ring": simulate(ring=True)[0],
    "flexible wafer": simulate(flexible=True)[0],
}

# A ring changes the amplitude and phase but not the length under the wafer
z = crossings(s_in, cases["retaining ring"] - p0)
L_ring = (z[1] - z[0]) / np.pi
assert abs(L_ring / L - 1) < 5e-3
assert abs(cases["retaining ring"][0] - cases["base model"][0]) > 0.05 * p0

# Mean pressure of a round wafer from the straight-edge excess force
p_round = cases["round edge"]
area_weight = to_nodes(dx * (x_mid[:n_in] + R_wafer))[::-1]
mean_ratio = np.sum(area_weight * p_round) / np.sum(area_weight) / p0
mean_formula = 1 + 2 * (Lo - L) / R_wafer
assert abs(mean_ratio - mean_formula) < 1e-3

# Plate shear and subpad coupling together: decay and oscillation lengths
k = ks + kc
q2 = np.roots([D * (S_real + T_sub), -(T_sub * S_real + k * D), k * S_real])
q = np.sqrt(q2.astype(complex))[0]
decay_corrected, wave_corrected = 1 / abs(q.real), 1 / abs(q.imag)
z = crossings(s_in, simulate(S=S_real, T=T_sub)[0] - p0)
assert abs((z[1] - z[0]) / np.pi / wave_corrected - 1) < 5e-3

# Long tail of a flexible wafer: its own rigidity on the springs in series
L_si = (4 * D_si * (ks + kc) / (ks * kc))**0.25
z = crossings(s_in, cases["flexible wafer"] - p0)
z = z[z > 15e-3]
L_si_measured = (z[1] - z[0]) / np.pi
assert abs(L_si_measured / L_si - 1) < 0.03

mm, kPa, stiff = 1e3, 1e-3, 1e-9        # 1 kPa/um = 1e9 Pa/m
print("INPUTS (rough typical values)")
print(f"far pressure p0 = {p0*kPa:.1f} kPa")
print(f"top pad: E = {E_pad/1e6:.0f} MPa, nu = {nu_pad:.2f}, h = {h_pad*mm:.2f} mm")
print(f"subpad: E = {E_sub/1e6:.1f} MPa, h = {h_sub*mm:.2f} mm")
print(f"contact stiffness kc = {kc*stiff:.2f} kPa/um")
print(f"wafer radius = {R_wafer*mm:.0f} mm, thickness = {h_si*mm:.3f} mm")
print(f"silicon: E = {E_si/1e9:.0f} GPa, nu = {nu_si:.2f}")
print(f"friction coefficient = {friction:.2f}")
print(f"ring: {ring_pressure*kPa:.0f} kPa, gap {ring_gap*mm:.1f} mm,"
      f" width {ring_width*mm:.0f} mm")
print(f"pad density = {pad_density:.0f} kg/m3, speed = {pad_speed:.1f} m/s")
print("RESULTS OF THE BASE MODEL")
print(f"D = {D:.5f} N m; by stress integration {D_integral:.5f} N m")
print(f"subpad stiffness ks = {ks*stiff:.3f} kPa/um")
print(f"total stiffness ks+kc = {k*stiff:.3f} kPa/um")
print(f"(D/(ks+kc))^(1/4) = {(D/k)**0.25*mm:.3f} mm")
print(f"length under wafer L = {L*mm:.3f} mm")
print(f"length outside Lo = {Lo*mm:.3f} mm; r = {r:.4f}")
print(f"far deflection = {p0/ks*1e6:.2f} um; at edge {p0/ks/(1+r**2)*1e6:.2f} um")
p_edge = p0 / r**2
print(f"edge pressure = {p_edge*kPa:.2f} kPa = {p_edge/constants.psi:.2f} psi"
      f"; ratio {1/r**2:.4f}")
print(f"first crossing at {L*(np.pi/4+np.arctan(r))*mm:.2f} mm")
print(f"dip at {L*(np.pi/2+np.arctan(r))*mm:.2f} mm, depth {100*dip_depth(r):.2f} %")
for s in (1e-3, 2e-3, 3e-3, 5e-3, 8e-3):
    print(f"pressure at {s*mm:.0f} mm = {formula(s, D, ks, kc)*kPa:.2f} kPa")
print(f"excess edge force = {p0*(Lo-L):.2f} N/m")
print(f"round wafer mean/p0: formula {mean_formula:.5f}, numeric {mean_ratio:.5f}")
L_double = lengths(rigidity(E_pad, nu_pad, 2 * h_pad), ks, kc)[0]
print(f"L with doubled top pad = {L_double*mm:.3f} mm; factor {L_double/L:.3f}")
print(f"lift-off at kc/ks = {ratio_lift:.1f}; example has {kc/ks:.3f}")
print(f"largest profile error in tests = {worst_profile:.1e} p0")
print(f"largest relative length error = {worst_length:.1e}")
print("NEGLECTED EFFECTS: pressure in kPa at 0, 3, 10 mm")
for name, p in cases.items():
    a, b, c = np.interp([0, 3e-3, 10e-3], s_in, p) * kPa
    print(f"{name}: {a:.2f}, {b:.2f}, {c:.2f}")
print(f"length under wafer with ring = {L_ring*mm:.3f} mm")
print(f"shear + coupling: decay {decay_corrected*mm:.3f} mm,"
      f" oscillation {wave_corrected*mm:.3f} mm")
print(f"wafer rigidity = {D_si:.3f} N m; ratio to pad {D_si/D:.0f}")
print(f"wafer length: formula {L_si*mm:.2f} mm, numeric {L_si_measured*mm:.2f} mm")
print(f"contact decay height p0/kc = {p0/kc*1e6:.2f} um")
print(f"pad bulk (h/E, upper bound) / contact compliance = {100*kc*h_pad/E_pad:.2f} %")
inertia = pad_density * h_pad * pad_speed**2 / np.sqrt(k * D)
print(f"inertia / bending term = {inertia:.1e}")
print("all good")
```

Printed output:

```
INPUTS (rough typical values)
far pressure p0 = 20.0 kPa
top pad: E = 300 MPa, nu = 0.30, h = 1.30 mm
subpad: E = 3.0 MPa, h = 1.30 mm
contact stiffness kc = 4.00 kPa/um
wafer radius = 150 mm, thickness = 0.775 mm
silicon: E = 160 GPa, nu = 0.22
friction coefficient = 0.40
ring: 30 kPa, gap 1.0 mm, width 25 mm
pad density = 800 kg/m3, speed = 1.0 m/s
RESULTS OF THE BASE MODEL
D = 0.06036 N m; by stress integration 0.06036 N m
subpad stiffness ks = 2.308 kPa/um
total stiffness ks+kc = 6.308 kPa/um
(D/(ks+kc))^(1/4) = 1.759 mm
length under wafer L = 2.487 mm
length outside Lo = 3.198 mm; r = 0.7777
far deflection = 8.67 um; at edge 5.40 um
edge pressure = 33.07 kPa = 4.80 psi; ratio 1.6533
first crossing at 3.60 mm
dip at 5.55 mm, depth 5.00 %
pressure at 1 mm = 27.62 kPa
pressure at 2 mm = 23.53 kPa
pressure at 3 mm = 20.94 kPa
pressure at 5 mm = 19.06 kPa
pressure at 8 mm = 19.48 kPa
excess edge force = 14.22 N/m
round wafer mean/p0: formula 1.00948, numeric 1.00950
L with doubled top pad = 4.183 mm; factor 1.682
lift-off at kc/ks = 86.0; example has 1.733
largest profile error in tests = 5.6e-05 p0
largest relative length error = 1.4e-05
NEGLECTED EFFECTS: pressure in kPa at 0, 3, 10 mm
base model: 33.07, 20.94, 19.87
plate shear: 33.07, 20.83, 19.87
subpad coupling: 33.07, 21.04, 19.87
round edge: 33.14, 20.94, 19.87
exponential contact: 37.33, 20.66, 19.89
friction couple +: 31.99, 20.77, 19.87
friction couple -: 34.18, 21.07, 19.88
retaining ring: 18.87, 20.89, 19.96
flexible wafer: 29.17, 19.20, 19.30
length under wafer with ring = 2.487 mm
shear + coupling: decay 2.381 mm, oscillation 2.617 mm
wafer rigidity = 6.522 N m; ratio to pad 108
wafer length: formula 11.56 mm, numeric 11.61 mm
contact decay height p0/kc = 5.00 um
pad bulk (h/E, upper bound) / contact compliance = 1.73 %
inertia / bending term = 5.3e-05
all good
```
